# Screened-Coulomb scattering angles from a tabulated momentum-transfer ratio: a program that tests the result

```python
"""
Result under test: the screened-Coulomb angular law
    p(x) = (1-xi^2) / (2 (1-xi x)^2),   x = cos(scattering angle),
has exactly one anisotropy xi in (-1,1) for each ratio
    rho = momentum-transfer / total elastic cross section, 0 < rho < 2,
with mean cosine 1-rho. With xi = tanh(s), a = exp(-2s), R uniform in (0,1),
    x = 1 - 2 a R / (1 - R (1-a))
samples p exactly. The ratio table is computed for electrons on a free argon
atom: Hartree-Fock static potential, local exchange, model polarisation.
Internal units are Hartree atomic units (k wave number, r radius).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre
from pyscf import gto, scf

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
AREA = BOHR_M**2 / 1e-20          # bohr^2 expressed in 1e-16 cm^2
Z = 18


# ---------- the algorithm ----------
def ratio_from_s(s):
    """Momentum-transfer ratio for xi = tanh(s); series limits cancellation."""
    t = abs(s)
    if t < 0.02:
        rho = 1 - (2*t/3 - 4*t**3/45 + 4*t**5/315)
    else:
        e = np.exp(-2*t)
        rho = (4*t*e - 2*e*(1 - e)) / (1 - e)**2
    return rho if s >= 0 else 2 - rho


def solve_s(rho):
    if not 0 < rho < 2:
        raise ValueError("ratio must lie between 0 and 2")
    if rho > 1:
        return -solve_s(2 - rho)
    high = 1.0
    while ratio_from_s(high) > rho:
        high *= 2
    return brentq(lambda s: ratio_from_s(s) - rho, 0.0, high, xtol=1e-13)


def sample_cosine(s, uniform):
    a = np.exp(-2*s)
    return 1 - 2*a*uniform / (1 - uniform*(1 - a))


def density(x, xi):
    return (1 - xi**2) / (2*(1 - xi*x)**2)


def average(func, xi):
    return quad(lambda x: func(x)*density(x, xi), -1, 1,
                epsabs=1e-12, epsrel=1e-11, limit=400)[0]


# ---------- tests of the angular law ----------
def closed_mean(xi):
    log_term = np.log((1 + xi)/(1 - xi))
    return 1/xi - (1 - xi**2)*log_term/(2*xi**2)


for xi in (-0.6, 0.3, 0.9):
    mean = average(lambda x: x, xi)
    assert abs(average(lambda x: 1.0, xi) - 1) < 1e-9
    assert abs(mean - closed_mean(xi)) < 1e-9
    assert abs(average(lambda x: x*x, xi) - (2*mean/xi - 1)) < 1e-9
    step = 1e-4
    slope = (closed_mean(xi + step) - closed_mean(xi - step))/(2*step)
    covariance = average(lambda x: (x - mean)*2*x/(1 - xi*x), xi)
    assert covariance > 0 and abs(slope - covariance) < 1e-5

worst_inversion = 0.0
for target in (0.01, 0.2, 0.7, 1.0, 1.4, 1.99):
    s = solve_s(target)
    xi = np.tanh(s)
    error = abs(average(lambda x: 1 - x, xi) - target)
    worst_inversion = max(worst_inversion, error)
    for uniform in (0.1, 0.5, 0.9):
        x_low = sample_cosine(s, uniform)
        prob = quad(density, x_low, 1, args=(xi,), epsabs=1e-12,
                    limit=400)[0]
        assert abs(prob - uniform) < 1e-8
assert worst_inversion < 1e-8
for bad in (0.0, 2.0, -0.1, 2.3):
    try:
        solve_s(bad)
    except ValueError:
        continue
    raise AssertionError("a ratio outside (0, 2) was accepted")

# Born scattering from a Yukawa potential, transformed numerically
nodes, weights = np.polynomial.legendre.leggauss(64)
k_yuk, mu_yuk = 0.8, 1.0
born = []
for x in nodes:
    q = k_yuk*np.sqrt(2*(1 - x))
    integral = quad(lambda r: np.exp(-mu_yuk*r)*np.sin(q*r), 0, 50,
                    epsabs=1e-12, limit=300)[0]
    born.append((2*integral/q)**2)
born = np.array(born)
rho_yuk = np.sum(weights*(1 - nodes)*born)/np.sum(weights*born)
xi_yuk = np.tanh(solve_s(rho_yuk))
xi_yuk_formula = 2*k_yuk**2/(2*k_yuk**2 + mu_yuk**2)
assert abs(xi_yuk - xi_yuk_formula) < 1e-7


# ---------- argon atom and its scattering potential ----------
r_grid = np.exp(np.linspace(np.log(1e-4), np.log(60.0), 4801))
x_grid = np.log(r_grid)


def make_atom(basis):
    mol = gto.M(atom="Ar 0 0 0", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    energy0 = mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()

    def electron_density(points):
        ao = mol.eval_gto("GTOval_sph", points)
        return np.sum((ao @ dm)*ao, axis=1)

    rho = electron_density(np.outer(r_grid, [0.0, 0.0, 1.0]))
    pair = electron_density(np.array([[0, 0, 1.0], np.ones(3)/np.sqrt(3)]))
    assert abs(pair[0] - pair[1]) < 1e-5      # spherical closed shell
    charge = CubicSpline(x_grid, 4*np.pi*r_grid**3*rho).antiderivative()
    shell = CubicSpline(x_grid, 4*np.pi*r_grid**2*rho).antiderivative()
    assert abs(charge(x_grid[-1]) - Z) < 1e-5
    outside = charge(x_grid[-1]) - charge(x_grid)
    static = -outside/r_grid + shell(x_grid[-1]) - shell(x_grid)
    # the same potential from analytic Gaussian integrals at r = 1 bohr
    with mol.with_rinv_origin((0.0, 0.0, 1.0)):
        direct = -Z + np.sum(dm*mol.intor("int1e_rinv"))
    assert abs(CubicSpline(x_grid, static)(0.0) - direct) < 1e-5
    # polarisability from the induced dipole and from the energy
    field = 0.005
    z_matrix = mol.intor("int1e_r")[2]
    h_zero = mf.get_hcore()
    mf.get_hcore = lambda *args: h_zero + field*z_matrix
    energy_field = mf.kernel(dm)
    assert mf.converged
    alpha = -np.sum(mf.make_rdm1()*z_matrix)/field
    alpha_energy = -2*(energy_field - energy0)/field**2
    assert abs(alpha - alpha_energy) < 0.01*alpha
    return {"rho": rho, "static": static, "alpha": alpha,
            "mass": mol.atom_mass_list(isotope_avg=True)[0]}


def potential(atom, energy, cutoff):
    local = energy - atom["static"]
    exchange = 0.5*(local - np.sqrt(local**2 + 4*np.pi*atom["rho"]))
    v = atom["static"] + exchange
    if cutoff is not None:
        v = v - atom["alpha"]/(2*(r_grid**2 + cutoff**2)**2)
    return v


def phase_shifts(energy, r, v, lmax):
    """Numerov integration in ln(r) for all partial waves together."""
    k = np.sqrt(2*energy)
    l = np.arange(lmax + 1)
    h = np.log(r[1]/r[0])
    t = h*h/12*((l + 0.5)**2 + (r**2*(2*v - k*k))[:, None])
    wave = np.zeros_like(t)
    wave[0] = 1e-100*(1 - Z*r[0]/(l + 1))
    wave[1] = 1e-100*np.exp((l + 0.5)*h)*(1 - Z*r[1]/(l + 1))
    lead, mid = 1 - t, 2 + 10*t
    for i in range(1, len(r) - 1):
        wave[i+1] = (mid[i]*wave[i] - lead[i-1]*wave[i-1])/lead[i+1]
    i1, i2 = np.searchsorted(r, r[-1] - 1.2/k), len(r) - 1
    w1, w2 = wave[i1]/np.sqrt(r[i1]), wave[i2]/np.sqrt(r[i2])
    j1, j2 = spherical_jn(l, k*r[i1]), spherical_jn(l, k*r[i2])
    n1, n2 = spherical_yn(l, k*r[i1]), spherical_yn(l, k*r[i2])
    return np.arctan((w2*j1 - w1*j2)/(w2*n1 - w1*n2))


def cross_sections(energy, delta):
    l = np.arange(len(delta))
    pref = 4*np.pi/(2*energy)
    total = pref*np.sum((2*l + 1)*np.sin(delta)**2)
    padded = np.append(delta, 0.0)
    transfer = pref*np.sum((l + 1)*np.sin(padded[:-1] - padded[1:])**2)
    return total, transfer


energies_ev = np.array([3.0, 5.0, 7.0, 9.0, 11.0])
energies = energies_ev/HARTREE_EV


def make_table(atom, cutoff, lmax=20, stride=1):
    rows, phases = [], []
    for energy in energies:
        v = potential(atom, energy, cutoff)
        delta = phase_shifts(energy, r_grid[::stride], v[::stride], lmax)
        rows.append(cross_sections(energy, delta))
        phases.append(delta)
    return np.array(rows), phases


def ratios(rows):
    return rows[:, 1]/rows[:, 0]


def anisotropies(rho_values):
    return np.array([np.tanh(solve_s(rho)) for rho in rho_values])


D_MAIN, D_ALT = 1.5, 1.8
atom = make_atom("aug-cc-pvqz")
atom_small = make_atom("aug-cc-pvtz")
rows, phases = make_table(atom, D_MAIN)
rho_full = ratios(rows)
rho_table = np.round(rho_full, 3)
xi_full = anisotropies(rho_full)
s_table = np.array([solve_s(rho) for rho in rho_table])
xi_table = np.tanh(s_table)

# phase shifts by an independent first-order equation for the phase
e_test = energies[1]
k_test = np.sqrt(2*e_test)
rv_spline = CubicSpline(x_grid, r_grid*potential(atom, e_test, D_MAIN))
for l, start_factor in ((0, 1.0), (1, 1/18)):
    def phase_slope(r, d):
        kr = k_test*r
        reg, irr = kr*spherical_jn(l, kr), kr*spherical_yn(l, kr)
        v = rv_spline(np.log(r))/r
        return -2*v/k_test*(reg*np.cos(d) - irr*np.sin(d))**2
    r0 = r_grid[0]
    d0 = start_factor*Z*k_test*r0**2*(k_test*r0)**(2*l)
    sol = solve_ivp(phase_slope, (r0, r_grid[-1]), [d0], method="DOP853",
                    rtol=1e-9, atol=1e-14, max_step=0.5)
    assert sol.success
    assert abs(np.sin(sol.y[0, -1] - phases[1][l])) < 1e-4

# angular distribution of the parent potential, and sampling of the model
half_nodes = 0.5*(nodes - 1)       # quadrature nodes on (-1, 0)
rng = np.random.default_rng(12345)
n_samples = 200000
parent_square, parent_back, sampled, errors = [], [], [], []
for i, energy in enumerate(energies):
    delta = phases[i]
    k = np.sqrt(2*energy)

    def differential(x):
        amp = sum((2*l + 1)*np.exp(1j*d)*np.sin(d)*eval_legendre(l, x)
                  for l, d in enumerate(delta))/k
        return abs(amp)**2

    dcs = differential(nodes)
    total = 2*np.pi*np.sum(weights*dcs)
    transfer = 2*np.pi*np.sum(weights*(1 - nodes)*dcs)
    assert np.allclose([total, transfer], rows[i], rtol=1e-8)
    parent_square.append(2*np.pi*np.sum(weights*nodes**2*dcs)/total)
    parent_back.append(np.pi*np.sum(weights*differential(half_nodes))/total)
    cosines = sample_cosine(s_table[i], rng.random(n_samples))
    sampled.append(cosines.mean())
    errors.append(cosines.std(ddof=1)/np.sqrt(n_samples))
    assert abs(sampled[-1] - (1 - rho_table[i])) < 5*errors[-1]
    back = np.mean(cosines < 0)
    assert abs(back - (1 - xi_table[i])/2) < 5*0.5/np.sqrt(n_samples)
model_square = np.array([average(lambda x: x*x, xi) for xi in xi_table])
model_back = np.array([quad(density, -1, 0, args=(xi,))[0]
                       for xi in xi_table])

# convergence and model sensitivity
rho_basis = ratios(make_table(atom_small, D_MAIN)[0])
rho_step = ratios(make_table(atom, D_MAIN, stride=2)[0])
rho_waves = ratios(make_table(atom, D_MAIN, lmax=12)[0])
xi_cutoff = anisotropies(ratios(make_table(atom, D_ALT)[0]))
xi_nopol = anisotropies(ratios(make_table(atom, None)[0]))
assert np.max(abs(rho_basis - rho_full)) < 0.05
assert np.max(abs(rho_step - rho_full)) < 1e-3
assert np.max(abs(rho_waves - rho_full)) < 1e-3


def xi_shift(rho_values):
    return np.max(abs(anisotropies(rho_values) - xi_full))


mass_ratio = const.m_e/(atom["mass"]*const.atomic_mass)
speed_atom = np.sqrt(3*const.k*300/(atom["mass"]*const.atomic_mass))
speed_electron = np.sqrt(2*energies_ev[0]*const.e/const.m_e)

# ---------- printed results ----------
print(f"Yukawa test: k = {k_yuk} 1/bohr, mu = {mu_yuk} 1/bohr")
print(f"Yukawa ratio rho = {rho_yuk:.6f}")
print(f"Yukawa xi recovered, formula: {xi_yuk:.6f}, {xi_yuk_formula:.6f}")
print(f"largest ratio error of root search: {worst_inversion:.1e}")
print(f"Ar polarisability (HF, QZ basis): {atom['alpha']:.3f} bohr^3")
print(f"Ar polarisability (HF, TZ basis): {atom_small['alpha']:.3f} bohr^3")
print(f"polarisation cutoff d = {D_MAIN} bohr")
print("E(eV), sigma and sigma_m (1e-16 cm^2), table ratio:")
for e, row, rho in zip(energies_ev, rows, rho_table):
    print(f"  {e:4.1f} {row[0]*AREA:8.3f} {row[1]*AREA:8.3f} {rho:7.3f}")
print("E(eV), s, xi, a = exp(-2s):")
for e, s, xi in zip(energies_ev, s_table, xi_table):
    print(f"  {e:4.1f} {s:9.5f} {xi:9.5f} {np.exp(-2*s):9.5f}")
print(f"samples per energy: {n_samples}")
print("E(eV), 1-rho, sampled mean cosine, standard error:")
for e, rho, m, err in zip(energies_ev, rho_table, sampled, errors):
    print(f"  {e:4.1f} {1-rho:8.3f} {m:9.5f} {err:9.5f}")
print("E(eV), mean cos^2 parent, model; backward parent, model:")
for i, e in enumerate(energies_ev):
    print(f"  {e:4.1f} {parent_square[i]:7.4f} {model_square[i]:7.4f}"
          f" {parent_back[i]:7.4f} {model_back[i]:7.4f}")
angle = np.degrees(np.arccos(sample_cosine(s_table[-1], 0.25)))
print(f"angle at 11 eV for R = 0.25: {angle:.2f} degrees")
print(f"max xi shift, table rounding: {np.max(abs(xi_table-xi_full)):.1e}")
print(f"max xi shift, TZ instead of QZ: {xi_shift(rho_basis):.1e}")
print(f"max xi shift, doubled radial step: {xi_shift(rho_step):.1e}")
print(f"max xi shift, lmax 12 instead of 20: {xi_shift(rho_waves):.1e}")
print(f"E(eV), xi with d = {D_ALT} bohr, xi without polarisation:")
for e, alt, none in zip(energies_ev, xi_cutoff, xi_nopol):
    print(f"  {e:4.1f} {alt:9.4f} {none:9.4f}")
print(f"electron/argon mass ratio: {mass_ratio:.2e}")
print(f"atom (300 K)/electron (3 eV) speed: {speed_atom/speed_electron:.1e}")
print("all tests passed")
```

Running it gives:

```
Yukawa test: k = 0.8 1/bohr, mu = 1.0 1/bohr
Yukawa ratio rho = 0.598251
Yukawa xi recovered, formula: 0.561404, 0.561404
largest ratio error of root search: 1.4e-14
Ar polarisability (HF, QZ basis): 10.708 bohr^3
Ar polarisability (HF, TZ basis): 10.440 bohr^3
polarisation cutoff d = 1.5 bohr
E(eV), sigma and sigma_m (1e-16 cm^2), table ratio:
   3.0    3.709    3.148   0.849
   5.0   16.975   16.490   0.971
   7.0   35.523   33.297   0.937
   9.0   30.379   24.968   0.822
  11.0   22.891   16.273   0.711
E(eV), s, xi, a = exp(-2s):
   3.0   0.22807   0.22420   0.63372
   5.0   0.04351   0.04348   0.91666
   7.0   0.09461   0.09433   0.82760
   9.0   0.26959   0.26324   0.58323
  11.0   0.44492   0.41771   0.41072
samples per energy: 200000
E(eV), 1-rho, sampled mean cosine, standard error:
   3.0    0.151   0.15128   0.00128
   5.0    0.029   0.02961   0.00129
   7.0    0.063   0.06447   0.00129
   9.0    0.178   0.17568   0.00126
  11.0    0.289   0.28994   0.00123
E(eV), mean cos^2 parent, model; backward parent, model:
   3.0  0.2920  0.3470  0.3998  0.3879
   5.0  0.4165  0.3338  0.4505  0.4783
   7.0  0.5793  0.3357  0.4470  0.4528
   9.0  0.6580  0.3524  0.3925  0.3684
  11.0  0.6737  0.3837  0.3351  0.2911
angle at 11 eV for R = 0.25: 40.61 degrees
max xi shift, table rounding: 5.8e-04
max xi shift, TZ instead of QZ: 2.0e-02
max xi shift, doubled radial step: 8.1e-05
max xi shift, lmax 12 instead of 20: 7.0e-05
E(eV), xi with d = 1.8 bohr, xi without polarisation:
   3.0    0.1953    0.6002
   5.0    0.1051    0.4951
   7.0    0.1051    0.3926
   9.0    0.2300    0.3469
  11.0    0.3845    0.3760
electron/argon mass ratio: 1.37e-05
atom (300 K)/electron (3 eV) speed: 4.2e-04
all tests passed
```
